# Suppression of peroxodisulfate reduction by a negative reaction-plane potential: verification in Python

```python
# Result under test: at fixed electrode potential, a reaction-plane potential
# phi2 changes the first reduction rate by exp[(alpha - z) F phi2/(R T)].
# z: reactant charge number; alpha: transfer coefficient; phi2 is relative
# to bulk solution. For peroxodisulfate z = -2, and here alpha = 1/2.
# Independent road: crossing energy curves give the electron-transfer step;
# integration of the Nernst-Planck equation gives the reactant concentration.
# Energies per elementary charge are in volts (numerically eV).
import numpy as np
from scipy.constants import R, physical_constants, epsilon_0
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

F = physical_constants["Faraday constant"][0]
T = 298.15
VT = R * T / F
z, alpha, phi2 = -2, 0.5, -0.060
reorganization = 2.0          # eV, round model value
salt = 10.0                   # mol/m3, 1:1 supporting electrolyte
reactant = 0.1                # mol/m3
diffusivity = 1e-9            # m2/s
layer = 10e-6                 # m, diffusion-layer thickness
k_uncorrected = 1e-4          # m/s at the chosen electrode potential
permittivity = 78.4 * epsilon_0
debye = np.sqrt(permittivity * R * T / (2 * F**2 * salt))


def rate_factor(charge, potential, temperature=T, a=alpha):
    return np.exp((a - charge) * F * potential / (R * temperature))


def barrier(charge, potential, drive, lam=reorganization):
    """Crossing energy relative to bulk ion plus electron in the metal.

    drive is the reaction energy at zero reaction-plane potential; it moves
    one for one with the electrode potential.
    """
    def initial(q):
        return lam * q**2 + charge * potential

    def final(q):
        return lam * (q - 1)**2 + (charge - 1) * potential + drive

    crossing = brentq(lambda q: initial(q) - final(q), -1, 2,
                      xtol=1e-15, rtol=1e-15)
    return initial(crossing)


# Full rate change for several charges and both signs of potential.
# The drive is centred so that the mean transfer coefficient is one half.
for charge in (-2, -1, 1):
    for potential in (-0.06, -0.02, 0.04):
        change = (barrier(charge, potential, potential / 2)
                  - barrier(charge, 0, potential / 2))
        assert np.isclose(np.exp(-change / VT),
                          rate_factor(charge, potential), rtol=1e-9)

# Transfer coefficient from its definition as a slope of the barrier.
h = 1e-4


def slope(drive):
    return (barrier(z, 0, drive + h) - barrier(z, 0, drive - h)) / (2 * h)


assert abs(slope(0) - alpha) < 1e-8

# If electrode and reaction plane shift together, only repulsion remains.
concentration_factor = np.exp(-z * phi2 / VT)
driving_factor = np.exp(alpha * phi2 / VT)
same_drive = np.exp(-(barrier(z, phi2, phi2) - barrier(z, 0, 0)) / VT)
assert np.isclose(same_drive, concentration_factor, rtol=1e-9)


def transport(potential, k_plane):
    """Return zero-flux concentration ratio and flux per bulk concentration."""
    g = np.tanh(potential / VT / 4)
    edge = 40.0

    def plane_concentration(edge_value, flux):
        def equation(s, c):
            psi = 4 * np.arctanh(g * np.exp(-s))
            gradient = -2 * np.sinh(psi / 2)
            return flux - z * gradient * c
        answer = solve_ivp(equation, (edge, 0), [edge_value], rtol=1e-10,
                           atol=1e-12, max_step=0.5)
        assert answer.success
        return answer.y[0, -1]

    equilibrium = plane_concentration(1.0, 0.0)
    response = plane_concentration(-(layer / debye - edge), 1.0)
    kappa = k_plane * debye / diffusivity
    flux = kappa * equilibrium / (1 - kappa * response)
    return equilibrium, flux * diffusivity / debye


step_change = (barrier(z, phi2, phi2 / 2) - z * phi2
               - barrier(z, 0, phi2 / 2))
step_factor = np.exp(-step_change / VT)
assert np.isclose(step_factor, driving_factor, rtol=1e-9)
equilibrium, flux_with = transport(phi2, k_uncorrected * step_factor)
_, flux_without = transport(0.0, k_uncorrected)
factor = rate_factor(z, phi2)
assert np.isclose(equilibrium, concentration_factor, rtol=1e-6)
assert np.isclose(equilibrium * step_factor, factor, rtol=1e-6)

# Extra diffuse-layer resistance and the transport formula, with migration
# outside the diffuse layer neglected. Only the supporting salt is counted in
# the screening; peroxodisulfate and its counterion would shorten the extra
# path by about 1 percent.
y = -phi2 / VT
extra = debye * (2 / 3 * (np.exp(1.5 * y) - 1) + 2 * (np.exp(y / 2) - 1))
k_with = k_uncorrected * factor
predicted_with = 1 / (1 / k_with + (layer + extra) / diffusivity)
predicted_without = 1 / (1 / k_uncorrected + layer / diffusivity)
assert np.isclose(flux_with, predicted_with, rtol=1e-6)
assert np.isclose(flux_without, predicted_without, rtol=1e-6)


def profile(s):
    return 4 * np.arctanh(np.tanh(phi2 / VT / 4) * np.exp(-s))


extra_numeric = debye * quad(lambda s: np.expm1(z * profile(s)), 0, 40,
                             epsabs=1e-10, limit=200)[0]
assert np.isclose(extra, extra_numeric, rtol=1e-7)

# Electrode-side charge from the integrated ionic charge.
surface_charge = np.sqrt(8 * permittivity * R * T * salt) * np.sinh(-y / 2)
ionic_charge = debye * quad(lambda s: -2 * F * salt * np.sinh(profile(s)),
                            0, 40, epsabs=1e-6, limit=200)[0]
assert np.isclose(surface_charge, -ionic_charge, rtol=1e-6)

# Electrode shift that restores the rate if phi2 stays fixed, first in the
# constant-alpha limit. Where phi2 follows the electrode potential, a larger
# shift is needed, or a negative shift can even lower the rate.
restoring = (alpha - z) * phi2 / alpha


def restoring_numeric(lam):
    target = barrier(z, 0, 0, lam)
    return brentq(lambda d: barrier(z, phi2, d, lam) - target, -1, 0)


assert abs(restoring_numeric(2000.0) - restoring) < 5e-5
restoring_curved = restoring_numeric(reorganization)

# Sizes of effects left out of the simple result.
curved = np.exp((barrier(z, phi2, 0) - barrier(z, 0, 0)) / VT)
strong_drive = -0.8
strong = np.exp((barrier(z, phi2, strong_drive)
                 - barrier(z, 0, strong_drive)) / VT)
pair_fraction = 0.10
paired = 1 / ((1 - pair_fraction) * factor
              + pair_fraction * rate_factor(z + 1, phi2))
to_current = F * reactant * 100  # m/s to microampere/cm2, one electron

print(f"Temperature: {T:.2f} K")
print(f"Thermal voltage RT/F: {VT*1e3:.3f} mV")
print(f"Reactant charge number: {z:d}")
print(f"Transfer coefficient: {alpha:.2f}")
print(f"Reaction-plane potential: {phi2*1e3:.1f} mV")
print(f"F phi2/(RT): {phi2/VT:.4f}")
print(f"Total exponent: {(alpha-z)*phi2/VT:.4f}")
print(f"Concentration factor: {concentration_factor:.5f}")
print(f"Suppression by repulsion alone: {1/concentration_factor:.1f} times")
print(f"Driving-force factor: {driving_factor:.4f}")
print(f"Suppression by lost drive alone: {1/driving_factor:.2f} times")
print(f"Rate ratio, with/without phi2: {factor:.6f}")
print(f"MAIN RESULT, rate suppression: {1/factor:.1f} times")
print(f"Rate remaining: {100*factor:.3f} percent")
print(f"Decades of suppression: {-np.log10(factor):.3f}")
print(f"Ratio from energy curves and transport: {equilibrium*step_factor:.6f}")
print(f"Restoring electrode shift at fixed reaction-plane potential: {restoring*1e3:.1f} mV")
print(f"Supporting salt: {salt:.1f} mM")
print(f"Peroxodisulfate: {reactant:.2f} mM")
print(f"Relative permittivity: {permittivity/epsilon_0:.1f}")
print(f"Debye length: {debye*1e9:.3f} nm")
print(f"Diffuse-layer electrode charge: {surface_charge*100:.3f} uC/cm2")
print(f"Diffusivity: {diffusivity*1e4:.1e} cm2/s")
print(f"Diffusion-layer thickness: {layer*1e6:.1f} um")
print(f"Rate constant without phi2: {k_uncorrected*100:.4f} cm/s")
print(f"Rate constant with phi2: {k_with*100:.3e} cm/s")
print(f"Kinetic current without phi2: {k_uncorrected*to_current:.2f} uA/cm2")
print(f"Kinetic current with phi2: {k_with*to_current:.4f} uA/cm2")
print(f"Current with diffusion, no phi2: {flux_without*to_current:.2f} uA/cm2")
print(f"Current with diffusion and phi2: {flux_with*to_current:.4f} uA/cm2")
print(f"Suppression of diffusion-affected current: "
      f"{flux_without/flux_with:.1f} times")
print(f"Extra diffuse-layer path: {extra*1e9:.2f} nm")
print(f"Diffuse-layer transport correction: "
      f"{100*k_with*extra/diffusivity:.5f} percent")
print(f"Model reorganization energy: {reorganization:.2f} eV")
print(f"Suppression with curved barrier: {curved:.1f} times")
print(f"Restoring shift with curved barrier at fixed reaction-plane potential: {restoring_curved*1e3:.1f} mV")
print(f"Strong-drive reaction energy: {strong_drive:.2f} eV")
print(f"Transfer coefficient at strong drive: {slope(strong_drive):.3f}")
print(f"Suppression at strong drive: {strong:.1f} times")
print(f"Suppression at -55 mV: {1/rate_factor(z, -0.055):.1f} times")
print(f"Suppression at -65 mV: {1/rate_factor(z, -0.065):.1f} times")
print(f"Suppression at 323.15 K: {1/rate_factor(z, phi2, 323.15):.1f} times")
print(f"Assumed paired fraction: {100*pair_fraction:.1f} percent")
print(f"Suppression for paired ion alone: "
      f"{1/rate_factor(z+1, phi2):.1f} times")
print(f"Suppression with paired fraction: {paired:.1f} times")
print("OK")
```

Running it gives:

```
Temperature: 298.15 K
Thermal voltage RT/F: 25.693 mV
Reactant charge number: -2
Transfer coefficient: 0.50
Reaction-plane potential: -60.0 mV
F phi2/(RT): -2.3353
Total exponent: -5.8383
Concentration factor: 0.00937
Suppression by repulsion alone: 106.8 times
Driving-force factor: 0.3111
Suppression by lost drive alone: 3.21 times
Rate ratio, with/without phi2: 0.002914
MAIN RESULT, rate suppression: 343.2 times
Rate remaining: 0.291 percent
Decades of suppression: 2.536
Ratio from energy curves and transport: 0.002914
Restoring electrode shift at fixed reaction-plane potential: -300.0 mV
Supporting salt: 10.0 mM
Peroxodisulfate: 0.10 mM
Relative permittivity: 78.4
Debye length: 3.040 nm
Diffuse-layer electrode charge: -1.703 uC/cm2
Diffusivity: 1.0e-05 cm2/s
Diffusion-layer thickness: 10.0 um
Rate constant without phi2: 0.0100 cm/s
Rate constant with phi2: 2.914e-05 cm/s
Kinetic current without phi2: 96.49 uA/cm2
Kinetic current with phi2: 0.2811 uA/cm2
Current with diffusion, no phi2: 48.24 uA/cm2
Current with diffusion and phi2: 0.2803 uA/cm2
Suppression of diffusion-affected current: 172.1 times
Extra diffuse-layer path: 78.75 nm
Diffuse-layer transport correction: 0.00229 percent
Model reorganization energy: 2.00 eV
Suppression with curved barrier: 349.2 times
Restoring shift with curved barrier at fixed reaction-plane potential: -316.4 mV
Strong-drive reaction energy: -0.80 eV
Transfer coefficient at strong drive: 0.300
Suppression at strong drive: 218.9 times
Suppression at -55 mV: 211.0 times
Suppression at -65 mV: 558.2 times
Suppression at 323.15 K: 218.5 times
Assumed paired fraction: 10.0 percent
Suppression for paired ion alone: 33.2 times
Suppression with paired fraction: 177.5 times
OK
```
